# Electronic heat conduction in a superconducting wiring line: response to temperature, gap, disorder and field

## Statement

In an isotropic s-wave superconductor whose quasiparticles are scattered elastically by nonmagnetic impurities, the electronic thermal conductivity $\kappa_{es}$ and its normal-state value $\kappa_{en}$ at the same temperature obey the Bardeen–Rickayzen–Tewordt relation

$$\frac{\kappa_{es}}{\kappa_{en}}=R(y)=\frac{6}{\pi^2}\int_y^\infty\frac{x^2e^x}{(e^x+1)^2}\,dx,\qquad y=\frac{\Delta(T)}{k_BT}. \tag{1}$$

Here $\Delta$ is the smallest excitation energy of a quasiparticle, so that breaking a pair costs at least $2\Delta$. The conductivity is defined by $\mathbf q=-\kappa\nabla T$ for a small gradient and zero charge current. The lattice contribution to heat flow is not included in $\kappa_{es}$ or $\kappa_{en}$.

In closed form, with the dilogarithm $\mathrm{Li}_2(z)=\sum_{n\ge1}z^n/n^2$,

$$R(y)=\frac{6}{\pi^2}\left[\frac{y^2}{e^y+1}+2y\ln(1+e^{-y})-2\,\mathrm{Li}_2(-e^{-y})\right]. \tag{2}$$

The function falls from $R(0)=1$ and tends to $(6/\pi^2)\,y^2e^{-y}$ at large $y$. For $y_2>y_1>0$ its fall is bounded by

$$e^{-(y_2-y_1)}<\frac{R(y_2)}{R(y_1)}<1. \tag{3}$$

Elastic scattering with a mean free path $\ell$ that does not depend on energy gives $\kappa_{en}\propto T\ell$. At fixed density of states and Fermi velocity, therefore,

$$\kappa_{es}\propto T\,\ell\,R(y). \tag{4}$$

For weak coupling, $y$ depends on $t=T/T_c$ alone and follows from

$$t=\frac{\pi e^{-\gamma}}{y}\exp\left[-2\sum_{n=1}^{\infty}(-1)^{n+1}K_0(ny)\right], \tag{5}$$

where $\gamma$ is Euler's constant and $K_0$ is a modified Bessel function. As $T/T_c$ falls, $y$ rises.

## Question

A model superconducting wiring line on a cooled chip is held at 0.40 K. Its assumed transition temperature is 1.00 K, and its assumed normal-state electronic conductivity at 0.40 K is 0.50 W/(m K). The premises of (1), (4) and (5) hold. How does $\kappa_{es}$ respond to each of the following changes, made separately from this reference state?

- **(a)** The line is cooled to 0.30 K.
- **(b)** The pairing is strengthened so that $T_c$ becomes 1.10 K, while $T$, $\ell$ and the normal-state parameters stay fixed.
- **(c)** Nonmagnetic impurities are added until $\ell$ is halved.
- **(d)** A magnetic field drives the line normal at 0.40 K. The model assumes that the field leaves $\kappa_{en}$ unchanged.
- **(e)** The temperature becomes 0.50 K and $T_c$ becomes 1.25 K together, with $\ell$ and the normal-state parameters fixed.
- **(f)** After change (c), the temperature is adjusted until $\kappa_{es}$ has its reference value again.

## Answer in brief

The reference value is $\kappa_{es}=$ 0.115 W/(m K). The last column gives the new value divided by this one.

| Change | Direction of $\kappa_{es}$ | New value in W/(m K) | Factor |
|---|---|---|---|
| (a) cooling | down | 0.0311 | 0.269 |
| (b) higher $T_c$ | down | 0.0857 | 0.742 |
| (c) half the mean free path | down | 0.0577 | 1/2 |
| (d) field, normal state | up | 0.50 | 4.33 |
| (e) $T$ and $T_c$ raised in proportion | up | 0.144 | 1.25 |

For (f), the temperature must rise to 0.485 K.

## Prediction by reasoning

**(a) Cooling.** Two factors in (4) change. The factor $T$ falls, as it does in the normal state. In addition, the thermal energy shrinks while the gap grows, so $y$ rises and $R$ falls. Both effects reduce $\kappa_{es}$. The loss is therefore larger than in a normal line cooled by the same amount. Inequality (3) limits the additional loss: $R$ cannot fall by more than the factor $e^{-(y_2-y_1)}$.

**(b) Higher transition temperature.** The temperature and the mean free path are fixed, so $R$ is the one factor that changes. A larger $T_c$ lowers $T/T_c$ and raises $y$. Fewer quasiparticles are thermally excited, and $\kappa_{es}$ falls. A stronger superconductor is thus a poorer electronic heat conductor at the same temperature and the same normal-state conductivity.

**(c) More impurities.** Anderson's theorem states that nonmagnetic scattering leaves the gap and $T_c$ of an isotropic s-wave superconductor unchanged, provided that the pairing interaction and the density of states are unchanged. Hence $y$ and $R$ stay fixed, and $\kappa_{es}$ follows $\ell$. Both $\kappa_{es}$ and $\kappa_{en}$ are halved, while their ratio does not respond.

**(d) Field.** Removing the gap sets $y=0$ and $R=1$. The conductivity rises from $R\kappa_{en}$ to $\kappa_{en}$, which is the factor $1/R$. Destroying superconductivity therefore opens the electronic heat path.

**(e) Proportional change of $T$ and $T_c$.** The ratio $T/T_c$ is unchanged, so $y$ and $R$ are unchanged as well. What remains in (4) is the factor $T$. The conductivity rises in proportion to the temperature, although the gap has also become larger.

**(f) Compensation.** Since $T$ and $R$ both rise on heating, $\kappa_{es}$ increases with $T$. A doubling is needed to make up for the lost mean free path. Doubling $T$ would supply this factor by itself, and the rise of $R$ would overshoot it. The required temperature therefore lies between the reference temperature and twice that temperature.

## Calculation of the sizes

### Reference state

The reduced temperature is $t=$ 0.400. Solving (5), with its alternating sum taken to $n=12$, gives $y=$ 4.34, or $\Delta=$ 0.150 meV. Equation (2) then gives $R=$ 0.231, and

$$\kappa_{es}=R\,\kappa_{en}=0.115\ \mathrm{W/(m\,K)}.$$

The leading low-temperature term $(6/\pi^2)y^2e^{-y}$ would give 0.149 for $R$. Keeping the whole polynomial that multiplies $e^{-y}$,

$$R(y)\simeq\frac{6}{\pi^2}(y^2+2y+2)e^{-y}, \tag{6}$$

gives 0.233. At this value of $y$ the terms $2y+2$ matter, so the table uses the closed form (2).

### Cooling and stronger pairing

For (a), equation (5) gives $y=$ 5.86, and (2) gives $R=$ 0.0829. The conductivity is multiplied by

$$\frac{T_{\rm new}}{T_{\rm old}}\,\frac{R_{\rm new}}{R_{\rm old}}
=0.750\times0.359=0.269.$$

The first factor is the response of a normal line. The second belongs to the superconducting state. Its lower bound from (3) is 0.219. The total loss is 73.1 percent, whereas a line held in the normal state would lose 25.0 percent.

For (b), the new value is $y=$ 4.81, with $R=$ 0.171. The factor is 0.742, and the lower bound from (3) is 0.629. An increase of $T_c$ by 10.0 percent thus reduces $\kappa_{es}$ by 25.8 percent.

The same reduced temperature could be reached by cooling the original line to 0.364 K. Its ratio $R$ would then be the same as in (b), but the factor $T$ in (4) would also fall. The conductivity would be multiplied by 0.675. Cooling therefore suppresses $\kappa_{es}$ more than a rise of $T_c$ that gives the same $T/T_c$.

### Disorder, field and proportional change

For (c), the new conductivity is 0.0577 W/(m K), while $R$ remains 0.231. For (d), the factor is $1/R=$ 4.33. For (e), it is the temperature ratio 1.25.

For (f), let $t(y)$ be the right-hand side of (5), and let the subscript 0 mark the reference state. Restoring $\kappa_{es}$ at half the mean free path requires

$$t(y)\,R(y)=2\,t_0R_0. \tag{7}$$

The solution is $y=$ 3.50, which corresponds to $T=$ 0.485 K. The temperature increase is 21.2 percent. This is smaller than the 100 percent needed in the normal state, because $R$ also rises on heating.

## Proof of the conductivity relation

### Quasiparticles and their scattering

Let $\xi$ be the normal-state electron energy measured from the Fermi energy. In the basis of an electron and a time-reversed hole, the Hamiltonian and its positive eigenvalue are

$$H=\begin{pmatrix}\xi&\Delta\\ \Delta&-\xi\end{pmatrix},\qquad E=\sqrt{\xi^2+\Delta^2}.$$

The corresponding eigenvector has the real components

$$u=\sqrt{\tfrac12\left(1+\frac{\xi}{E}\right)},\qquad
v=\sqrt{\tfrac12\left(1-\frac{\xi}{E}\right)}.$$

The group velocity is the normal-state velocity multiplied by $dE/d\xi=\xi/E$. Its magnitude is therefore $v_F|\xi|/E$.

A nonmagnetic impurity acts with opposite signs on the electron and hole components. Its matrix element between two quasiparticle states contains the factor $uu'-vv'$. Elastic scattering requires $E'=E$, hence $\xi'=\xi$ or $\xi'=-\xi$.

- For $\xi'=\xi$, the squared factor is $(u^2-v^2)^2=\xi^2/E^2$.
- For $\xi'=-\xi$, the components are exchanged, $u'=v$ and $v'=u$, and the factor vanishes.

Scattering thus stays on one branch. On that branch the density of final states, relative to the normal state, is $|d\xi/dE|=E/|\xi|$. Fermi's golden rule gives

$$\frac1{\tau_s}=\frac1{\tau_n}\,\frac{\xi^2}{E^2}\,\frac{E}{|\xi|}
=\frac1{\tau_n}\,\frac{|\xi|}{E}. \tag{8}$$

The squared factor does not depend on the scattering angle. The angular weight of the transport rate is therefore the same in both states, and $\tau_n$ and $\tau_s$ may be read as transport times. The mean free path is

$$v_F\frac{|\xi|}{E}\,\tau_s=v_F\tau_n=\ell. \tag{9}$$

The slower motion of a quasiparticle near the gap edge is compensated by its longer lifetime.

### Heat current

Let $f=1/(e^{E/k_BT}+1)$, and let $\mathbf v_g$ be the group velocity. In a small temperature gradient the Boltzmann equation gives

$$\delta f=-\tau_s\,\mathbf v_g\cdot\nabla T\,\frac ET\left(-\frac{\partial f}{\partial E}\right).$$

The spatial variation of $\Delta$ adds no term: the change it causes in $f$ is cancelled by the force from the gradient of $E$. With constant density of states and Fermi velocity, $\delta f$ is odd in $\xi$, so it carries no charge current.

Let $N_0$ be the normal density of states per spin and volume. Counting two spin states and averaging over directions gives

$$\kappa_{es}=\frac{2N_0}{3T}\int_{-\infty}^{\infty}v_F^2\frac{\xi^2}{E^2}\,\tau_s\,E^2\left(-\frac{\partial f}{\partial E}\right)d\xi.$$

Inserting (8) and using the evenness of the integrand leaves $\xi E$ under an integral from zero to infinity. Since $\xi\,d\xi=E\,dE$,

$$\kappa_{es}=\frac{4N_0v_F\ell}{3T}\int_\Delta^\infty E^2\left(-\frac{\partial f}{\partial E}\right)dE. \tag{10}$$

Set $x=E/k_BT$. Then

$$-\frac{\partial f}{\partial E}=\frac1{k_BT}\frac{e^x}{(e^x+1)^2},$$

and the integral in (10) becomes $(k_BT)^2$ times the integral in (1). For $\Delta=0$ the latter equals $\pi^2/6$. Division by this normal-state value proves (1). The same value gives $\kappa_{en}\propto N_0v_F\ell T$, which proves (4) at fixed $N_0$ and $v_F$.

## Proof of the closed form and the bounds

Write $F(x)=1/(e^x+1)$. Integration by parts gives

$$\int_y^\infty x^2(-F')\,dx=y^2F(y)+2\int_y^\infty xF\,dx.$$

Because $F=-\frac{d}{dx}\ln(1+e^{-x})$, a second integration by parts yields

$$\int_y^\infty xF\,dx=y\ln(1+e^{-y})+\int_y^\infty\ln(1+e^{-x})\,dx.$$

Expanding the last logarithm in powers of $e^{-x}$ and integrating term by term gives $-\mathrm{Li}_2(-e^{-y})$. This proves (2). The terms of first order in $e^{-y}$ have the coefficient $y^2+2y+2$, which proves (6). Its leading power is $y^2$, as stated.

For the bounds, let $g(x)=e^{-x}/(1+e^{-x})^2$, which equals $e^x/(e^x+1)^2$. Then

$$-\frac{d\ln R}{dy}=\frac{y^2g(y)}{\int_y^\infty x^2g(x)\,dx}>0.$$

The product $e^xg(x)=(1+e^{-x})^{-2}$ increases with $x$. For $x>y$ this gives $g(x)>g(y)e^{-(x-y)}$, and also $x^2>y^2$. The denominator therefore exceeds $y^2g(y)$, and the logarithmic slope lies between 0 and 1. Integration from $y_1$ to $y_2$ proves (3).

## Proof of the gap relation

Let $\lambda$ be the dimensionless pairing strength and $\Lambda$ the energy cutoff, with $\Lambda\gg\Delta$ and $\Lambda\gg k_BT_c$. The weak-coupling gap equation is

$$\frac1\lambda=\int_0^\Lambda\frac{\tanh(E/2k_BT)}{E}\,d\xi. \tag{11}$$

At $T=0$ its right-hand side is $\ln(2\Lambda/\Delta_0)$, where $\Delta_0$ is the zero-temperature gap. At $T_c$, where $\Delta=0$, it is $\ln[2e^\gamma\Lambda/(\pi k_BT_c)]$. Equating the two gives

$$\Delta_0=\pi e^{-\gamma}k_BT_c,$$

with the numerical coefficient 1.76.

At a temperature between these limits, $\tanh(E/2k_BT)=1-2f$. Comparison with $T=0$ gives

$$\ln\frac{\Delta_0}{\Delta}=2\int_0^\infty\frac fE\,d\xi
=2\sum_{n=1}^{\infty}(-1)^{n+1}K_0(ny).$$

The second step expands $f$ in powers of $e^{-E/k_BT}$ and substitutes $\xi=\Delta\sinh\theta$. Since $\Delta/\Delta_0=ty/(\pi e^{-\gamma})$, this is equation (5).

The direction of the response follows from (11). The function $\tanh(z)/z$ decreases for $z>0$, so the integrand falls when $\Delta$ grows at fixed $T$. It also falls when $T$ grows at fixed $\Delta$. To keep the integral equal to $1/\lambda$, the gap must shrink on heating. Thus $y=\Delta/k_BT$ falls as $T$ rises at fixed $T_c$. Because $y$ depends on $T/T_c$ alone, it rises when $T_c$ is raised at fixed $T$. These are the signs used in (a), (b) and (f).